# Survival of Townsend avalanche chains between parallel plates: verification in Python

```python
# Result under test: a chain of Townsend avalanches started by one cathode
# electron never ends with probability P = 1 - 1/q for q > 1, and 0 otherwise.
# M: mean avalanche size (electrons at the anode, geometric law from 1 upward)
# gamma: probability that one ion releases one cathode electron
# q = gamma*(M-1): mean successor number; alpha: ionizations per unit length
# The gap has width d, pressure p and voltage V; alpha/p = A*exp(-B*p/E).
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.stats import binom

# Illustrative values. The argon coefficients A and B are extrapolated to this
# E/p, where another common fit gives a much larger alpha, so the example shows
# the law but does not predict the behaviour of a real argon gap
pressure = 10.0          # Torr
gap = 1.0                # cm
voltage = 570.0          # V
coef_A = 12.0            # 1/(cm Torr)
coef_B = 180.0           # V/(cm Torr)
gamma = 0.01
ionization_energy = 15.8 # eV
seed_rate = 100.0        # 1/s
diffusion_ratio = 5.0    # V, transverse electron diffusion / mobility
ion_mobility = 90.0      # cm2/(V s) at the pressure of the gap


def ionization_coefficient(volts):
    return pressure * coef_A * np.exp(-coef_B * pressure * gap / volts)


def successor_mean(volts):
    return gamma * np.expm1(ionization_coefficient(volts) * gap)


def voltage_for_successor_mean(target):
    pd = pressure * gap
    return coef_B * pd / np.log(coef_A * pd / np.log1p(target / gamma))


def successor_probabilities(mean_size, emission, k_max=120):
    """Explicit sum over ion numbers of geometric times binomial weights."""
    ions = np.arange(int(40 * mean_size) + 200)
    weights = (1 / mean_size) * (1 - 1 / mean_size) ** ions
    return np.array([np.dot(weights, binom.pmf(k, ions, emission))
                     for k in range(k_max)])


def survival_root(generating_function):
    """Nonzero survival probability y solving 1-y = f(1-y)."""
    return brentq(lambda y: y - 1 + generating_function(1 - y), 1e-3, 1.0)


alpha = ionization_coefficient(voltage)
mean_size = np.exp(alpha * gap)
q = successor_mean(voltage)
P = 1 - 1 / q

# Avalanche master equation against the geometric size law
size_count, growth = 60, 2.0
sizes = np.arange(1, size_count + 1)
generator = np.diag(-sizes.astype(float)) + np.diag(sizes[:-1].astype(float), -1)
master = expm(growth * generator)[:, 0]
test_mean = np.exp(growth)
assert np.allclose(master, (1 - 1 / test_mean) ** (sizes - 1) / test_mean,
                   atol=1e-10)

# Explicitly summed emission against the geometric successor law
k_values = np.arange(120)
summed = successor_probabilities(mean_size, gamma)
assert np.allclose(summed, q ** k_values / (1 + q) ** (k_values + 1), atol=1e-11)

# Generation survival below, at and above threshold, from explicit sums
for test_q in (0.8, 1.0, q):
    probabilities = successor_probabilities(1 + test_q / gamma, gamma)
    alive = 1.0
    for generation in range(1, 101):
        alive = 1 - np.dot(probabilities, (1 - alive) ** k_values)
        formula = 1 / np.sum(test_q ** -np.arange(generation + 1.0))
        assert abs(alive - formula) < 1e-9
assert abs(alive - P) < 1e-9

# Direct simulation; a chain reaching 60 electrons is counted as unending,
# because its chance of dying later is far below the sampling error
rng = np.random.default_rng(2718)
trials, successes = 20000, 0
for _ in range(trials):
    electrons = 1
    while 0 < electrons < 60:
        ion_total = int(np.sum(rng.geometric(1 / mean_size, electrons) - 1))
        electrons = rng.binomial(ion_total, gamma)
    successes += electrons > 0
simulated = successes / trials
standard_error = np.sqrt(simulated * (1 - simulated) / trials)
assert abs(simulated - P) < 4.5 * standard_error

# Voltage for a chosen successor mean, against root finding
threshold = voltage_for_successor_mean(1.0)
voltage_90 = voltage_for_successor_mean(10.0)
for target, found in ((1.0, threshold), (10.0, voltage_90)):
    root = brentq(lambda v: successor_mean(v) - target, 300, 1000)
    assert abs(root - found) < 1e-6

# Seed released in mid-gap, formula against explicit sum
mid_size = np.exp(alpha * gap / 2)
mid_q = gamma * (mid_size - 1)
mid_P = mid_q * P / (1 + mid_q * P)
mid_sum = 1 - np.dot(successor_probabilities(mid_size, gamma), (1 / q) ** k_values)
assert abs(mid_P - mid_sum) < 1e-10

# Mean wait for the first successful seed, against an explicit sum
wait = 1 / (seed_rate * P)
seed_number = np.arange(1, 2000)
wait_sum = np.sum(seed_number * P * (1 - P) ** (seed_number - 1)) / seed_rate
assert abs(wait - wait_sum) < 1e-10

# Other successor laws with the same mean
poisson_P = survival_root(lambda s: np.exp(-q * (1 - s)))
multiple_P = survival_root(
    lambda s: 1 / (1 + (mean_size - 1) * (1 - np.exp(-gamma * (1 - s)))))
assert poisson_P > P


# Photon feedback: photo_yield is the mean number of photoelectrons per ionization
def photon_function(s, ion_yield, photo_yield):
    u = 1 - ion_yield * (1 - s)
    c = 1 + photo_yield * (1 - s)
    return 1 / (u / c + (1 - u / c) * np.exp(c * alpha * gap))


test_s, half = 0.3, gamma / 2
test_u = 1 - half * (1 - test_s)
flow = solve_ivp(lambda x, h: alpha * h * (test_u * h - 1 - half * (1 - test_s)),
                 (0, gap), [1.0], rtol=1e-10, atol=1e-12)
assert abs(flow.y[0, -1] - photon_function(test_s, half, half)) < 1e-7
photon_shared_P = survival_root(lambda s: photon_function(s, half, half))
photon_added_P = survival_root(lambda s: photon_function(s, gamma, 0.2 * gamma))


# Dead-space model: after its start or an ionization, an electron is assumed to
# travel a distance 'dead' before it can ionize (a real electron may keep some
# energy and need less); asymptotic growth stays at alpha
def delayed_growth(start, branch, dead, steps):
    rate = alpha / (2 * np.exp(-alpha * dead) - 1)
    step = dead / steps
    count = int(np.ceil(gap / step)) + 1
    values = [start] * (steps + 1)
    b = rate * step / 2
    for i in range(steps, count):
        source = branch(values[i - steps]) + branch(values[i + 1 - steps])
        values.append(((1 - b) * values[i] + b * source) / (1 + b))
    return float(np.interp(gap, step * np.arange(len(values)), values))


def dead_space_survival(dead, steps, emission):
    def ion_function(s):
        u = 1 - emission * (1 - s)
        return delayed_growth(u, lambda f: f * f, dead, steps) / u
    return survival_root(ion_function)


dead = ionization_energy / (voltage / gap)
dead_mean = delayed_growth(1.0, lambda m: 2 * m, dead, 60)
dead_q = gamma * (dead_mean - 1)
dead_P = dead_space_survival(dead, 60, gamma)
dead_same_q_P = dead_space_survival(dead, 60, q / (dead_mean - 1))
small = 1e-5
slope = (delayed_growth(1 + small, lambda f: f * f, dead, 60)
         - delayed_growth(1 - small, lambda f: f * f, dead, 60)) / (2 * small)
assert abs(slope / dead_mean - 1) < 1e-4
tiny = gap / 2000
tiny_mean = delayed_growth(1.0, lambda m: 2 * m, tiny, 2)
# The tolerance covers the remaining dead space of order alpha*tiny
assert abs(dead_space_survival(tiny, 2, q / (tiny_mean - 1)) - P) < 0.005
assert dead_same_q_P > P and dead_q < q

# Space charge: ions in a thin sheet, with the area of a single crossing, across
# which the field jumps by 1 % of the applied field
field_SI = voltage / (gap * 1e-2)
spread = np.sqrt(4 * diffusion_ratio * gap / (voltage / gap))
area_SI = np.pi * (spread * 1e-2) ** 2
ion_limit = 0.01 * constants.epsilon_0 * field_SI * area_SI / constants.e
limit_generation = int(np.ceil(np.log(ion_limit * P / (mean_size - 1)) / np.log(q)))
limit_survival = P / (1 - q ** -(limit_generation + 1.0))
transit = gap / (ion_mobility * voltage / gap)
assert limit_generation > 1

print(f"Pressure: {pressure:.1f} Torr; gap: {gap:.1f} cm; voltage: {voltage:.1f} V")
print(f"Coefficient A: {coef_A:.1f} 1/(cm Torr); B: {coef_B:.1f} V/(cm Torr)")
print(f"Emission probability gamma: {gamma:.3f} (dimensionless)")
print(f"Reduced field E/p: {voltage/gap/pressure:.1f} V/(cm Torr)")
print(f"Ionization coefficient alpha: {alpha:.3f} 1/cm")
print(f"Mean avalanche size M: {mean_size:.2f} electrons")
print(f"Mean successor number q: {q:.4f} electrons")
print(f"Unending-chain probability P: {P:.4f}")
print(f"Extinction probability 1/q: {1/q:.4f}")
print(f"Simulated P: {simulated:.4f} +/- {standard_error:.4f}, {trials} chains")
print(f"Probability of no successor: {summed[0]:.4f}")
for generation in (1, 2, 5, 10):
    value = P / (1 - q ** -(generation + 1.0))
    print(f"Probability that generation {generation} is not empty: {value:.4f}")
print(f"Threshold voltage (q=1): {threshold:.1f} V")
print(f"Overvoltage of the example: {100*(voltage/threshold-1):.2f} %")
print(f"Voltage for P=0.9 (q=10): {voltage_90:.1f} V")
print(f"Seed rate: {seed_rate:.0f} 1/s; mean wait for success: {1e3*wait:.1f} ms")
print(f"Mid-gap seed, own mean successor number: {mid_q:.4f} electrons")
print(f"Mid-gap seed, unending-chain probability: {mid_P:.4f}")
print(f"P for Poisson successors with the same q: {poisson_P:.4f}")
print(f"P for Poisson emission from each ion, same q: {multiple_P:.4f}")
for factor in (0.99, 1.01):
    changed_q = successor_mean(factor * voltage)
    print(f"Voltage times {factor:.2f}: q={changed_q:.4f}, P={1-1/changed_q:.4f}")
print(f"P with half of fixed total emission by photons: {photon_shared_P:.4f}")
print(f"P with photons adding 20 % to emission: {photon_added_P:.4f}")
print(f"Ionization energy: {ionization_energy:.1f} eV; dead space: {dead:.4f} cm")
print(f"Dead space times alpha: {dead*alpha:.3f} (dimensionless)")
print(f"With dead space, same alpha and gamma: q={dead_q:.4f}, P={dead_P:.4f}")
print(f"With dead space, gamma reset to restore q: P={dead_same_q_P:.4f}")
print(f"Electron diffusion/mobility ratio: {diffusion_ratio:.1f} V")
print(f"Sideways rms spread in one crossing: {spread:.3f} cm")
print(f"Ions for a 1 % field jump over the area of one crossing: {ion_limit:.2e}")
print(f"Generation reaching that ion number: {limit_generation}")
print(f"Survival to that generation minus P: {limit_survival-P:.2e}")
print(f"Sideways rms spread by then: {spread*np.sqrt(limit_generation):.2f} cm")
print(f"Ion mobility: {ion_mobility:.1f} cm2/(V s); crossing: {1e6*transit:.1f} us")
print(f"Upper estimate of the mean time to that generation: {1e3*limit_generation*transit:.3f} ms")
print("verified")
```

Running it gives:

```
Pressure: 10.0 Torr; gap: 1.0 cm; voltage: 570.0 V
Coefficient A: 12.0 1/(cm Torr); B: 180.0 V/(cm Torr)
Emission probability gamma: 0.010 (dimensionless)
Reduced field E/p: 57.0 V/(cm Torr)
Ionization coefficient alpha: 5.102 1/cm
Mean avalanche size M: 164.32 electrons
Mean successor number q: 1.6332 electrons
Unending-chain probability P: 0.3877
Extinction probability 1/q: 0.6123
Simulated P: 0.3852 +/- 0.0034, 20000 chains
Probability of no successor: 0.3798
Probability that generation 1 is not empty: 0.6202
Probability that generation 2 is not empty: 0.5032
Probability that generation 5 is not empty: 0.4093
Probability that generation 10 is not empty: 0.3895
Threshold voltage (q=1): 552.5 V
Overvoltage of the example: 3.17 %
Voltage for P=0.9 (q=10): 630.5 V
Seed rate: 100 1/s; mean wait for success: 25.8 ms
Mid-gap seed, own mean successor number: 0.1182 electrons
Mid-gap seed, unending-chain probability: 0.0438
P for Poisson successors with the same q: 0.6593
P for Poisson emission from each ion, same q: 0.3865
Voltage times 0.99: q=1.3900, P=0.2806
Voltage times 1.01: q=1.9222, P=0.4798
P with half of fixed total emission by photons: 0.3927
P with photons adding 20 % to emission: 0.4918
Ionization energy: 15.8 eV; dead space: 0.0277 cm
Dead space times alpha: 0.141 (dimensionless)
With dead space, same alpha and gamma: q=1.4430, P=0.3776
With dead space, gamma reset to restore q: P=0.4706
Electron diffusion/mobility ratio: 5.0 V
Sideways rms spread in one crossing: 0.187 cm
Ions for a 1 % field jump over the area of one crossing: 3.47e+05
Generation reaching that ion number: 14
Survival to that generation minus P: 2.47e-04
Sideways rms spread by then: 0.70 cm
Ion mobility: 90.0 cm2/(V s); crossing: 19.5 us
Upper estimate of the mean time to that generation: 0.273 ms
verified
```
